# The shadow cone of a surface atom and its edge singularity: verification in Python

```python
"""
Shadow cone behind a surface atom, tested against two-body trajectories.

Result under test, to leading order for small deflections and R << d:
a parallel ion beam scattered by one Coulomb centre leaves,
in the plane a distance d behind it, an empty disc of radius
    Rc = 2 sqrt(K d / E),   K = Z1 Z2 e^2/(4 pi eps0),
and outside it the relative flux
    f(R) = (1 - Rc^2/(2 R^2)) / sqrt(1 - Rc^2/R^2),
which near the edge is (1/2) sqrt(Rc / (2 (R - Rc))).

Symbols: b impact parameter, R distance from the row in the next atom's plane,
E laboratory energy, C = K d/E, b0 = sqrt(C), sigma one-axis rms relative
displacement of the two atoms. Lengths in nm, energies in eV.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar
from scipy.special import k1

# ---------------- inputs: 1 MeV He along <100> in silicon ----------------
Z1, Z2 = 2, 14
E = 1.0e6                      # eV
d = 0.543                      # nm, rough lattice constant
T, debye_T = 300.0, 540.0      # K, rough Debye temperature
divergence_deg = 0.03          # rough beam divergence
si_mass_u = 28.0855
he_mass_u = const.physical_constants["alpha particle mass in u"][0]

e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
K = Z1 * Z2 * e2
C = K * d / E
b0 = np.sqrt(C)
Rc = 2 * b0
mass_ratio = he_mass_u / si_mass_u


def flux(R):
    return (1 - Rc**2 / (2 * R**2)) / np.sqrt(1 - Rc**2 / R**2)


def edge_flux(R):
    return 0.5 * np.sqrt(Rc / (2 * (R - Rc)))


# ---------------- two-body trajectories with recoil ----------------
def ion_height(b, ratio, plane=d):
    """Height of the ion when it crosses z = plane; ratio = ion/target mass.
    The independent variable is initial speed times time."""
    kap = K / (2 * E)

    def rhs(s, y):
        dx, dz = y[0] - y[2], y[1] - y[3]
        g = kap / (dx * dx + dz * dz) ** 1.5
        return [y[4], y[5], y[6], y[7],
                g * dx, g * dz, -ratio * g * dx, -ratio * g * dz]

    def crossing(s, y):
        return y[1] - plane
    crossing.terminal = True
    start = 100 * d
    sol = solve_ivp(rhs, (0, start + 3 * d), [b, -start, 0, 0, 0, 1, 0, 0],
                    method="DOP853", rtol=1e-10, atol=1e-13, events=crossing)
    assert len(sol.t_events[0]) == 1
    return sol.y_events[0][0][0]


# the deflection does not depend on the target mass to leading order
recoil_dev = []
for ratio in (0.0, mass_ratio, 1.0):
    recoil_dev.append((ion_height(b0, ratio) - b0) * b0 / C - 1)
assert max(abs(v) for v in recoil_dev) < 2e-3

# displacement already reached in the plane of the scattering atom itself
own_plane_shift = ion_height(b0, 0.0, plane=0.0) - b0
assert abs(own_plane_shift / (K / (2 * E)) - 1) < 0.03

# smooth interpolation of b (R - b)/C, which is 1 in the derived map
nodes = b0 * np.geomspace(0.1, 14, 45)
ratio_nodes = np.array([(ion_height(b, mass_ratio) - b) * b / C for b in nodes])
finite_d = ratio_nodes[-1] - 1
finite_d_formula = nodes[-1] ** 2 / (4 * d**2)
assert abs(finite_d / finite_d_formula - 1) < 0.10
spline = CubicSpline(np.log(nodes), ratio_nodes)

# equal areas of incident beam, carried to the next atom's plane
n_cells = 6_000_000
lo, hi = nodes[0] ** 2, nodes[-1] ** 2
cell = (hi - lo) / n_cells                    # area of one cell divided by pi
b_s = np.sqrt(lo + cell * (np.arange(n_cells) + 0.5))
R_s = b_s + C * spline(np.log(b_s)) / b_s
R_min = R_s.min()
assert abs(R_min / Rc - 1) < 1e-3

annuli = []
for r1, r2 in ((1.02, 1.05), (1.1, 1.2), (1.5, 2.0), (2.0, 3.0)):
    count = np.count_nonzero((R_s >= r1 * Rc) & (R_s < r2 * Rc))
    counted = count * cell / ((r2**2 - r1**2) * Rc**2)
    derived = quad(lambda R: 2 * R * flux(R), r1 * Rc, r2 * Rc)[0]
    derived /= (r2**2 - r1**2) * Rc**2
    assert abs(counted / derived - 1) < 0.01
    annuli.append((r1, r2, counted, derived))

# edge law: collected area grows as the square root of the distance
eps1, eps2 = 1e-3, 1e-2
area1, area2 = (np.count_nonzero(R_s < R_min * (1 + e)) * cell
                for e in (eps1, eps2))
flux_exponent = np.log(area2 / area1) / np.log(eps2 / eps1) - 1
assert abs(flux_exponent + 0.5) < 0.01
edge_area_ratio = area1 / (Rc**2 * np.sqrt(2 * eps1))
assert abs(edge_area_ratio - 1) < 0.01

# ---------------- screening: Moliere potential ----------------
a_tf = (9 * np.pi**2 / 128) ** (1 / 3) * Z2 ** (-1 / 3)
a_tf *= const.physical_constants["Bohr radius"][0] * 1e9
moliere = ((0.35, 0.3), (0.55, 1.2), (0.10, 6.0))


def screen(b):
    """Screened deflection angle divided by the Coulomb one."""
    return sum(al * (be * b / a_tf) * k1(be * b / a_tf) for al, be in moliere)


def impulse_integrand(t, b):
    rho = np.sqrt(1 + t * t)
    return sum(al * np.exp(-be * b * rho / a_tf)
               * (1 / rho**3 + be * b / a_tf / rho**2) for al, be in moliere)


for b in (0.5 * b0, b0, 4 * b0):
    direct = quad(impulse_integrand, 0, np.inf, args=(b,))[0]
    assert abs(direct / screen(b) - 1) < 1e-6


def R_screened(b):
    return b + C * screen(b) / b


def R_coulomb(b):
    return b + C / b


opt = minimize_scalar(R_screened, bounds=(0.3 * b0, 2 * b0), method="bounded",
                      options={"xatol": 1e-10})
b_scr, Rc_scr = opt.x, opt.fun


def collected(Rmap, b_edge, R):
    """Incident area (divided by pi) that arrives inside radius R."""
    inner = brentq(lambda b: Rmap(b) - R, 1e-3 * b0, b_edge, xtol=1e-14)
    outer = brentq(lambda b: Rmap(b) - R, b_edge, 1.01 * R, xtol=1e-14)
    return outer**2 - inner**2


h = 0.01 * b_scr
curv = (R_screened(b_scr + h) - 2 * Rc_scr + R_screened(b_scr - h)) / h**2
scr_coeff = 2 * b_scr / Rc_scr / np.sqrt(2 * curv * Rc_scr)
A1, A2 = (collected(R_screened, b_scr, Rc_scr * (1 + e)) for e in (1e-4, 1e-3))
scr_exponent = np.log(A2 / A1) / np.log(10) - 1
assert abs(scr_exponent + 0.5) < 0.01
assert abs(A1 / (4 * scr_coeff * Rc_scr**2 * np.sqrt(1e-4)) - 1) < 0.01

R_far = 0.5
deficit_c = (R_far**2 - collected(R_coulomb, b0, R_far)) / Rc**2
deficit_s = (R_far**2 - collected(R_screened, b_scr, R_far)) / Rc_scr**2
assert abs(deficit_c - 0.5) < 1e-3
assert abs(deficit_s) < 0.01

# ---------------- thermal motion ----------------
m_si = si_mass_u * const.atomic_mass
mode_sum = quad(lambda y: y / np.tanh(y * debye_T / (2 * T)), 0, 1)[0]
u1 = np.sqrt(3 * const.hbar**2 / (2 * m_si * const.k * debye_T) * mode_sum) * 1e9
sigma = np.sqrt(2) * u1
x = C / sigma**2
P_formula = x * np.exp(-x) * k1(x)
P_traj = np.sum(np.exp(-R_s**2 / (2 * sigma**2))) * cell / (2 * sigma**2)
assert abs(P_traj / P_formula - 1) < 5e-3
P_scr = quad(lambda b: b / sigma**2 * np.exp(-R_screened(b)**2 / (2 * sigma**2)),
             1e-3 * b0, 12 * sigma, limit=200)[0]

# ---------------- diffraction: Coulomb wave of a fixed atom ----------------
# density = norm |F(xi)|^2, xi = k R^2/(2 d), F = 1F1(-i eta; 1; i xi)
mc2 = const.physical_constants["alpha particle mass energy equivalent in MeV"][0]
hbar_c = const.hbar * const.c / const.e * 1e9           # eV nm
k_ion = np.sqrt(2 * mc2 * 1e6 * E) / hbar_c             # 1/nm
eta = K * k_ion / (2 * E)
q = d / (k_ion * sigma**2)
xi = np.linspace(1e-6, 14 / q, 40001)
wave = solve_ivp(lambda s, y: [y[1], (eta * y[0] - (1 - 1j * s) * y[1]) / s],
                 (xi[0], xi[-1]), np.array([1 + eta * xi[0], eta], complex),
                 method="DOP853", rtol=1e-9, atol=1e-9, t_eval=xi)
assert wave.success
norm = 2 * np.pi * eta / np.expm1(2 * np.pi * eta)
density = norm * np.abs(wave.y[0]) ** 2
i_peak = int(np.argmax(density))
R_peak = np.sqrt(2 * d * xi[i_peak] / k_ion)
density_at_edge = np.interp(k_ion * Rc**2 / (2 * d), xi, density)
series = norm * abs(mp.hyp1f1(-1j * eta, 1, 1j * xi[i_peak])) ** 2
assert abs(float(series) / density[i_peak] - 1) < 1e-4
P_wave = q * simpson(density * np.exp(-q * xi), x=xi)
assert abs(P_wave / P_formula - 1) < 0.01

# ---------------- output ----------------
print(f"Ion and target atomic numbers: {Z1}, {Z2}")
print(f"Ion energy: {E/1e6:.2f} MeV")
print(f"Atom spacing d: {d:.3f} nm")
print(f"e^2/(4 pi eps0): {e2:.5f} eV nm")
print(f"K = Z1 Z2 e^2: {K:.3f} eV nm")
print(f"C = K d/E: {C:.4e} nm^2")
print(f"Impact parameter at the edge b0: {b0:.5f} nm")
print(f"Shadow-cone radius Rc: {Rc:.5f} nm = {10*Rc:.4f} angstrom")
print(f"Deflection angle at b0: {1e3*K/(E*b0):.3f} mrad")
print(f"Smallest R from trajectories: {R_min:.5f} nm")
print(f"Its relative deviation from Rc: {R_min/Rc-1:.1e}")
for name, v in zip(("fixed target", "silicon", "equal masses"), recoil_dev):
    print(f"Deviation of displacement at b0, {name}: {v:.1e}")
print(f"Finite-d correction at b = {nodes[-1]:.4f} nm, trajectory: {finite_d:.5f}")
print(f"Finite-d correction there, b^2/(4 d^2): {finite_d_formula:.5f}")
for r in (1.001, 1.01, 1.1, 1.5, 2.0):
    print(f"R/Rc = {r:.3f}: flux {flux(r*Rc):.4f}, edge law {edge_flux(r*Rc):.4f}")
for r1, r2, counted, derived in annuli:
    print(f"Annulus {r1:.2f}-{r2:.2f} Rc: counted {counted:.4f}, formula {derived:.4f}")
print(f"Edge exponent of flux from trajectories: {flux_exponent:.4f}")
print(f"Collected edge area, trajectories/edge law: {edge_area_ratio:.4f}")
print(f"Thomas-Fermi screening length: {a_tf:.5f} nm")
print(f"Screened/Coulomb deflection at b0: {screen(b0):.4f}")
print(f"Screened cone radius: {Rc_scr:.5f} nm")
print(f"Change of radius by screening: {100*(Rc_scr/Rc-1):.2f} %")
print(f"Edge exponent of flux, screened: {scr_exponent:.4f}")
print(f"Edge coefficient f sqrt((R-R0)/R0), Coulomb: {1/np.sqrt(8):.4f}")
print(f"Edge coefficient, screened: {scr_coeff:.4f}")
print(f"Area deficit inside {R_far} nm / cone area, small-angle Coulomb map b + C/b: {deficit_c:.4f}")
print(f"Area deficit inside {R_far} nm / cone area, screened: {deficit_s:.5f}")
print(f"Temperature and rough Debye temperature: {T:.0f} K, {debye_T:.0f} K")
print(f"One-axis rms vibration u: {u1:.5f} nm")
print(f"Relative displacement sigma: {sigma:.5f} nm")
print(f"sigma/Rc: {sigma/Rc:.3f}")
print(f"x = C/sigma^2: {x:.4f}")
print(f"Second-atom encounter probability, formula: {P_formula:.4f}")
print(f"Second-atom encounter probability, trajectories: {P_traj:.4f}")
print(f"Second-atom encounter probability, screened: {P_scr:.4f}")
print(f"Second-atom encounter probability, Coulomb wave: {P_wave:.4f}")
print(f"Coulomb parameter eta = K/(hbar v): {eta:.3f}")
print(f"Ion wavelength: {2*np.pi/k_ion:.3e} nm")
print(f"Wave density at R = Rc: {density_at_edge:.3f}")
print(f"Highest wave density: {density[i_peak]:.3f} at R = {R_peak:.5f} nm")
print(f"Distance of that peak from Rc: {R_peak-Rc:.5f} nm")
print(f"Shift by {divergence_deg} degree divergence: "
      f"{d*np.radians(divergence_deg):.2e} nm")
print(f"Shift by next atom's own repulsion K/(2E): {K/(2*E):.2e} nm")
print(f"Same shift from a trajectory at b0: {own_plane_shift:.2e} nm")
print("OK")
```

Printed output:

```
Ion and target atomic numbers: 2, 14
Ion energy: 1.00 MeV
Atom spacing d: 0.543 nm
e^2/(4 pi eps0): 1.43996 eV nm
K = Z1 Z2 e^2: 40.319 eV nm
C = K d/E: 2.1893e-05 nm^2
Impact parameter at the edge b0: 0.00468 nm
Shadow-cone radius Rc: 0.00936 nm = 0.0936 angstrom
Deflection angle at b0: 8.617 mrad
Smallest R from trajectories: 0.00936 nm
Its relative deviation from Rc: 8.6e-07
Deviation of displacement at b0, fixed target: 7.4e-05
Deviation of displacement at b0, silicon: 1.7e-06
Deviation of displacement at b0, equal masses: -4.5e-04
Finite-d correction at b = 0.0655 nm, trajectory: 0.00355
Finite-d correction there, b^2/(4 d^2): 0.00364
R/Rc = 1.001: flux 11.2111, edge law 11.1803
R/Rc = 1.010: flux 3.6322, edge law 3.5355
R/Rc = 1.100: flux 1.4085, edge law 1.1180
R/Rc = 1.500: flux 1.0435, edge law 0.5000
R/Rc = 2.000: flux 1.0104, edge law 0.3536
Annulus 1.02-1.05 Rc: counted 2.1118, formula 2.1119
Annulus 1.10-1.20 Rc: counted 1.2691, formula 1.2692
Annulus 1.50-2.00 Rc: counted 1.0211, formula 1.0212
Annulus 2.00-3.00 Rc: counted 1.0042, formula 1.0042
Edge exponent of flux from trajectories: -0.4951
Collected edge area, trajectories/edge law: 1.0012
Thomas-Fermi screening length: 0.01944 nm
Screened/Coulomb deflection at b0: 0.8972
Screened cone radius: 0.00888 nm
Change of radius by screening: -5.14 %
Edge exponent of flux, screened: -0.4995
Edge coefficient f sqrt((R-R0)/R0), Coulomb: 0.3536
Edge coefficient, screened: 0.3852
Area deficit inside 0.5 nm / cone area, small-angle Coulomb map b + C/b: 0.5000
Area deficit inside 0.5 nm / cone area, screened: 0.00034
Temperature and rough Debye temperature: 300 K, 540 K
One-axis rms vibration u: 0.00761 nm
Relative displacement sigma: 0.01077 nm
sigma/Rc: 1.151
x = C/sigma^2: 0.1889
Second-atom encounter probability, formula: 0.7940
Second-atom encounter probability, trajectories: 0.7940
Second-atom encounter probability, screened: 0.8446
Second-atom encounter probability, Coulomb wave: 0.7940
Coulomb parameter eta = K/(hbar v): 8.821
Ion wavelength: 1.436e-05 nm
Wave density at R = Rc: 1.113
Highest wave density: 2.487 at R = 0.01008 nm
Distance of that peak from Rc: 0.00072 nm
Shift by 0.03 degree divergence: 2.84e-04 nm
Shift by next atom's own repulsion K/(2E): 2.02e-05 nm
Same shift from a trajectory at b0: 2.02e-05 nm
OK
```
